# Why photoionization leaving a positive trap core starts with a step: test program

```python
"""
Photoionization threshold of a trap that leaves a core of charge +1.

Result under test: the energy-normalized continuum wave near an attractive
Coulomb core is sqrt(D_l) r^(l+1), with
  D_l = 4Z/(1-exp(-2 pi Z/k)) prod_{s=1..l} (s^2 k^2+Z^2)/(s^2 (2s+1)^2),
which stays finite as k -> 0, so ionization starts with a step. For Z = 0,
D_l varies as k^(2l+1), and ionization starts with a power law.

Effective atomic units: hbar = m* = e^2/(4 pi eps0 eps) = 1.
k: wave number of the free electron, energy k^2/2; l: angular momentum;
Z: core charge; kappa: bound-state decay constant, depth kappa^2/2;
nu = 1/kappa; df/dE: oscillator strength per unit energy (s to p).
The core's short-range force acts on s waves only.
"""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import solve_ivp, quad, trapezoid
from scipy.optimize import minimize_scalar
from scipy.special import (gamma, jv, spherical_jn, spherical_yn,
                           eval_genlaguerre)


def gauss(n, a, b):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def core_density(k, l, Z):
    """Derived D_l: squared coefficient of r^(l+1), per unit energy."""
    if Z == 0:
        d = 2 * k / np.pi
    else:
        d = 4 * Z / (1 - np.exp(-2 * np.pi * Z / k))
    for s in range(1, l + 1):
        d *= (s**2 * k**2 + Z**2) / (s**2 * (2 * s + 1)**2)
    return d


def integrated_wave(k, l, Z, points=None, well=0.0):
    """Integrate the radial equation outward; normalize far from the core."""
    r0, end = 1e-3, 600 / k
    points = np.array([]) if points is None else points

    def rhs(r, y):
        q2 = k*k + 2*Z/r - l*(l + 1)/r**2 + 2*well*np.exp(-r*r)
        return [y[1], -q2 * y[0]]

    start = [1 - Z*r0/(l + 1), ((l + 1) - (l + 2)*Z*r0/(l + 1)) / r0]
    sol = solve_ivp(rhs, (r0, end), start, method="DOP853", rtol=1e-10,
                    atol=1e-12, t_eval=np.append(points[points > r0], end))
    assert sol.success
    u, du = sol.y[:, -1] * r0**(l + 1)
    q = np.sqrt(k*k + 2*Z/end - l*(l + 1)/end**2)
    dq = (-Z/end**2 + l*(l + 1)/end**3) / q
    amplitude2 = q*u*u + (du + dq*u/(2*q))**2 / q
    density = (2 / np.pi) / amplitude2
    inner = points[points <= r0]
    wave = np.concatenate([inner**(l + 1) * (1 - Z*inner/(l + 1)),
                           sol.y[0, :-1] * r0**(l + 1)])
    return density, np.sqrt(density) * wave


def bound_state(nu):
    """Normalized s state: Whittaker function decaying as exp(-r/nu)."""
    x, w = gauss(160, 0, np.sqrt(60.0))
    z = x * x
    W = np.array([float(mp.re(mp.whitw(nu, 0.5, v))) for v in z])
    r, wr = z * nu / 2, 2 * x * w * nu / 2
    norm = 1 / np.sqrt(np.sum(wr * W**2))
    return r, wr, norm * W, norm


Y_NODES, Y_WEIGHTS = gauss(300, 0, 1)


def dipole(k, nu, norm, Z):
    """Derived single-integral form of the radial dipole integral."""
    kappa = 1 / nu
    s = Y_NODES**(1 / (1 - nu))          # s = t/(1+t)
    p = kappa * (1 + s) / (1 - s)
    f = 6 * (4*p - 2*Z) / (p*p + k*k)**3
    f *= np.exp(-2 * Z * np.arctan(k / p) / k) / (1 - s)**2
    total = np.sum(Y_WEIGHTS * f) / gamma(2 - nu)
    return 2 * kappa * norm * np.sqrt(core_density(k, 1, Z)) * total


def strength(k, nu, norm, Z=1):
    return (2 / 3) * (1 / nu**2 + k*k) / 2 * dipole(k, nu, norm, Z)**2


def neutral_strength(k, kappa):
    return 16 * kappa * k**3 / (3 * np.pi * (kappa**2 + k*k)**3)


def cut_density(k, R):
    """l=1 density when the attraction -1/r+1/R ends at r=R."""
    r0 = 1e-3

    def rhs(r, y):
        return [y[1], (2/r**2 - 2/r + 2/R - k*k) * y[0]]
    sol = solve_ivp(rhs, (r0, R), [1 - r0/2, (2 - 1.5*r0)/r0],
                    method="DOP853", rtol=1e-10, atol=1e-12)
    u, du = sol.y[:, -1] * r0**2
    x = k * R
    F, G = x * spherical_jn(1, x), -x * spherical_yn(1, x)
    dF = spherical_jn(1, x) + x * spherical_jn(1, x, True)
    dG = -spherical_yn(1, x) - x * spherical_yn(1, x, True)
    a, b = du/k*G - u*dG, u*dF - du/k*F
    return 2 / (np.pi * k) / (a*a + b*b)


# ---- material parameters: illustrative, for a trap in silicon nitride ----
depth_eV, mass, eps_static, index = 1.5, 0.5, 7.0, 2.0
temperature, phonon_eV, relax_eV = 300.0, 0.06, 0.3
field_MV_cm, trap_density_cm3 = 1.0, 1e19
rydberg_eV = sc.value("Rydberg constant times hc in eV")
bohr_nm = sc.value("Bohr radius") * 1e9


def scales(eps):
    ry = rydberg_eV * mass / eps**2
    return ry, bohr_nm * eps / mass, np.sqrt(ry / depth_eV)


ry, a_nm, nu = scales(eps_static)
kappa = 1 / nu
r, wr, u_s, norm = bound_state(nu)
to_cm2 = 2 * np.pi**2 * sc.fine_structure * (a_nm * 1e-7)**2 / index
K0 = 1e-6                                # stands for the limit k -> 0

# ---- continuum density: integration against the derived formula ----
worst = 0.0
for Z in (1, 0, -1):
    for l in (0, 1, 2):
        for k in (0.5, 1.0):
            d = integrated_wave(k, l, Z)[0]
            worst = max(worst, abs(d / core_density(k, l, Z) - 1))
assert worst < 5e-5, worst

near = r < 3
zero_wave = np.sqrt(2*r) * jv(3, np.sqrt(8*r))
d1, w1 = integrated_wave(0.1, 1, 1, r)
d2, w2 = integrated_wave(0.2, 1, 1, r)
gap1 = np.max(np.abs(w1 - zero_wave)[near])
gap2 = np.max(np.abs(w2 - zero_wave)[near])
assert 3.3 < gap2 / gap1 < 4.7           # error falls as k^2
free1, free2 = (integrated_wave(k, 1, 0)[0] for k in (0.1, 0.2))
slope_charged = np.log(d2 / d1) / np.log(4)
slope_neutral = np.log(free2 / free1) / np.log(4)
assert abs(slope_charged) < 0.05 and abs(slope_neutral - 1.5) < 1e-3
well1, well2 = (integrated_wave(k, 1, 1, well=1.0)[0] for k in (0.1, 0.2))
assert abs(well2 / well1 - 1) < 0.1 and abs(well1 / d1 - 1) > 0.1

# ---- dipole integral: direct quadrature against the derived form ----
for k in (0.2, 1.0):
    wave = integrated_wave(k, 1, 1, r)[1]
    direct = np.sum(wr * wave * r * u_s)
    assert abs(direct / dipole(k, nu, norm, 1) - 1) < 1e-4
direct0 = np.sum(wr * zero_wave * r * u_s)
assert abs(direct0 / dipole(K0, nu, norm, 1) - 1) < 1e-4
for k in (0.3, 2.0):
    free_wave = np.sqrt(2/(np.pi*k)) * k * r * spherical_jn(1, k*r)
    integral = np.sum(wr * free_wave * r * np.sqrt(2*kappa)*np.exp(-kappa*r))
    value = (2/3) * (kappa**2 + k*k)/2 * integral**2
    assert abs(value / neutral_strength(k, kappa) - 1) < 1e-4

# ---- lines below threshold and the sum rule ----
step = strength(K0, nu, norm)
levels = np.arange(2, 61)
lines = []
for n in levels:
    rho = 2 * r / n
    u_n = rho**2 * np.exp(-rho/2) * eval_genlaguerre(n - 2, 3, rho)
    u_n /= n * np.sqrt(n * (n*n - 1.0))
    lines.append((kappa**2 - 1/n**2)/3 * np.sum(wr * u_n * r * u_s)**2)
lines = np.array(lines)
assert abs(lines[-1] * 60**3 / step - 1) < 3e-3
line_sum = lines.sum() + step / (2 * 60.5**2)
t, wt = gauss(200, 0, 1)
kk = kappa * t / (1 - t)
continuum = sum(w * kappa/(1 - x)**2 * k * strength(k, nu, norm)
                for x, w, k in zip(t, wt, kk))
assert abs(line_sum + continuum - 1) < 1e-3, line_sum + continuum

# ---- neglected effects ----
kT = sc.k * temperature / sc.e
width = np.sqrt(relax_eV * phonon_eV / np.tanh(phonon_eV / (2*kT)))
coulomb = 2 * ry * a_nm                  # e^2/(4 pi eps0 eps), eV nm
F = field_MV_cm * 0.1                    # V/nm
lowering = 2 * np.sqrt(coulomb * F)
barrier = minimize_scalar(lambda x: coulomb/x + F*x, bounds=(0.1, 20),
                          method="bounded")
assert abs(barrier.fun / lowering - 1) < 1e-6
density_nm = trap_density_cm3 * 1e-21
neighbour = gamma(4/3) * (4*np.pi*density_nm/3)**(-1/3)
check = quad(lambda x: np.exp(-4*np.pi*density_nm*x**3/3), 0, 20)[0]
assert abs(check / neighbour - 1) < 1e-6
R = neighbour / a_nm
cut_slope = np.log(cut_density(2e-3, R)/cut_density(1e-3, R)) / np.log(4)
assert abs(cut_slope - 1.5) < 0.01
assert abs(cut_density(0.5, 200.0) / core_density(0.5, 1, 1) - 1) < 0.05
ry_o, a_o, nu_o = scales(index**2)
norm_o = bound_state(nu_o)[3]
step_o = strength(K0, nu_o, norm_o) * to_cm2 * (a_o / a_nm)**2


def wave_number(excess_eV):
    return np.sqrt(excess_eV / ry)


grid = np.linspace(0, 1.2, 601)
kg = np.maximum(wave_number(grid), K0)
charged = np.array([strength(k, nu, norm) for k in kg]) * to_cm2
neutral = neutral_strength(kg, kappa) * to_cm2


def broadened(curve, excess):
    g = np.exp(-(excess - grid)**2 / (2*width**2))
    return trapezoid(curve * g, grid) / (width * np.sqrt(2*np.pi))


radius = np.sum(wr * r * u_s**2) * a_nm
print(f"trap depth {depth_eV} eV, mass {mass} m0, static eps {eps_static}, "
      f"index {index}")
print(f"effective Rydberg {ry:.4f} eV, effective Bohr radius {a_nm:.4f} nm")
print(f"nu {nu:.4f}, kappa {kappa:.4f} (effective atomic units)")
print(f"bound-state norm N {norm:.4f} (effective atomic units)")
print(f"bound-state mean radius {radius:.3f} nm")
print(f"largest relative error of D_l, 18 cases: {worst:.1e}")
print(f"D_1 attractive: k=0.2 {d2:.5f}, k=0.1 {d1:.5f}, "
      f"limit {core_density(K0, 1, 1):.5f}")
print(f"D_1 free: k=0.2 {free2:.3e}, k=0.1 {free1:.3e}")
print(f"D_1 repulsive, formula: k=0.2 {core_density(0.2, 1, -1):.3e}")
print(f"power of energy, k=0.1 to 0.2: attractive {slope_charged:.4f}, "
      f"free {slope_neutral:.4f}")
print(f"D_1 with added short-range well: k=0.2 {well2:.4f}, "
      f"k=0.1 {well1:.4f}")
print(f"threshold dipole integral R {dipole(K0, nu, norm, 1):.5f} "
      "(effective atomic units)")
print(f"threshold df/dE {step:.5f} per effective hartree")
print(f"cross-section per unit df/dE {to_cm2:.4e} cm^2")
print(f"STEP HEIGHT {step*to_cm2:.3e} cm^2 = {step*to_cm2*1e14:.3e} nm^2")
print("excess eV | charged core | same bound state, free wave | neutral core"
      "  (cm^2)")
for e in (0.001, 0.01, 0.05, 0.1, 0.2, 0.5, 1.0):
    k = wave_number(e)
    print(f"  {e:5.3f} | {strength(k, nu, norm)*to_cm2:.3e} | "
          f"{strength(k, nu, norm, 0)*to_cm2:.3e} | "
          f"{neutral_strength(k, kappa)*to_cm2:.3e}")
for n in (2, 5, 10, 60):
    print(f"line n={n}: n^3 f_n {lines[n-2]*n**3:.5f}")
print(f"sum rule: lines {line_sum:.5f} + continuum {continuum:.5f} "
      f"= {line_sum+continuum:.5f}")
print(f"first excited p level {ry/4*1000:.1f} meV below threshold, "
      f"kT {kT*1000:.1f} meV")
print(f"phonon energy {phonon_eV} eV, relaxation energy {relax_eV} eV, "
      f"T {temperature:.0f} K")
print(f"phonon broadening, standard deviation {width:.3f} eV")
for e in (-0.2, 0.0, 0.2):
    print(f"broadened at excess {e:+.1f} eV: charged "
          f"{broadened(charged, e):.3e}, neutral "
          f"{broadened(neutral, e):.3e} cm^2")
print(f"barrier lowering at {field_MV_cm} MV/cm: {lowering:.3f} eV, "
      f"barrier top at {barrier.x:.2f} nm")
print(f"trap density {trap_density_cm3:.0e} cm^-3: mean nearest neighbour "
      f"{neighbour:.2f} nm")
print(f"Coulomb energy at that distance {coulomb/neighbour:.3f} eV")
for e in (0.001, 0.01, 0.1, 0.5):
    k = wave_number(e)
    print(f"tail shifted to reach zero there, excess {e} eV: D_1 cut/uncut "
          f"{cut_density(k, R)/core_density(k, 1, 1):.4f}")
print(f"power of energy with cut tail, k=0.001 to 0.002: {cut_slope:.4f}")
print(f"step with optical eps {index**2}: {step_o:.3e} cm^2")
print(f"Lorentz local-field factor, if it applied: {((index**2+2)/3)**2:.2f}")
print("all assertions hold")
```

Printed output:

```
trap depth 1.5 eV, mass 0.5 m0, static eps 7.0, index 2.0
effective Rydberg 0.1388 eV, effective Bohr radius 0.7408 nm
nu 0.3042, kappa 3.2870 (effective atomic units)
bound-state norm N 2.2879 (effective atomic units)
bound-state mean radius 0.156 nm
largest relative error of D_l, 18 cases: 1.8e-06
D_1 attractive: k=0.2 0.46222, k=0.1 0.44889, limit 0.44444
D_1 free: k=0.2 5.659e-04, k=0.1 7.074e-05
D_1 repulsive, formula: k=0.2 1.050e-14
power of energy, k=0.1 to 0.2: attractive 0.0211, free 1.5000
D_1 with added short-range well: k=0.2 1.1994, k=0.1 1.1773
threshold dipole integral R 0.07692 (effective atomic units)
threshold df/dE 0.02131 per effective hartree
cross-section per unit df/dE 3.9530e-16 cm^2
STEP HEIGHT 8.422e-18 cm^2 = 8.422e-04 nm^2
excess eV | charged core | same bound state, free wave | neutral core  (cm^2)
  0.001 | 8.466e-18 | 3.021e-21 | 1.067e-21
  0.010 | 8.845e-18 | 9.354e-20 | 3.314e-20
  0.050 | 1.035e-17 | 9.539e-19 | 3.426e-19
  0.100 | 1.187e-17 | 2.413e-18 | 8.810e-19
  0.200 | 1.402e-17 | 5.515e-18 | 2.077e-18
  0.500 | 1.649e-17 | 1.233e-17 | 5.043e-18
  1.000 | 1.568e-17 | 1.598e-17 | 7.303e-18
line n=2: n^3 f_n 0.01718
line n=5: n^3 f_n 0.02069
line n=10: n^3 f_n 0.02115
line n=60: n^3 f_n 0.02130
sum rule: lines 0.00370 + continuum 0.99629 = 0.99999
first excited p level 34.7 meV below threshold, kT 25.9 meV
phonon energy 0.06 eV, relaxation energy 0.3 eV, T 300 K
phonon broadening, standard deviation 0.148 eV
broadened at excess -0.2 eV: charged 9.468e-19, neutral 5.207e-20 cm^2
broadened at excess +0.0 eV: charged 5.957e-18, neutral 5.675e-19 cm^2
broadened at excess +0.2 eV: charged 1.263e-17, neutral 2.117e-18 cm^2
barrier lowering at 1.0 MV/cm: 0.287 eV, barrier top at 1.43 nm
trap density 1e+19 cm^-3: mean nearest neighbour 2.57 nm
Coulomb energy at that distance 0.080 eV
tail shifted to reach zero there, excess 0.001 eV: D_1 cut/uncut 0.0014
tail shifted to reach zero there, excess 0.01 eV: D_1 cut/uncut 0.0510
tail shifted to reach zero there, excess 0.1 eV: D_1 cut/uncut 0.7246
tail shifted to reach zero there, excess 0.5 eV: D_1 cut/uncut 0.8710
power of energy with cut tail, k=0.001 to 0.002: 1.5000
step with optical eps 4.0: 3.277e-17 cm^2
Lorentz local-field factor, if it applied: 4.00
all assertions hold
```
